# The flat-line assumption behind the two-dimensional E₁ line shape

The E₁ transition of Ge is modelled here as a minimum of the interband energy on the Λ line, which joins Γ to L. Treating the minimum as two-dimensional assumes that the interband energy is constant along a segment of that line. This tutorial locates the assumption, derives the first correction when it is dropped, and evaluates that correction for a model of the transition.

## Conventions and the line shapes

Fields vary as $e^{-i\omega t}$, so $\varepsilon=\varepsilon_1+i\varepsilon_2$ with $\varepsilon_2>0$ for absorption. Square roots and logarithms take their principal values. The interband energy is $E_{cv}(\mathbf k)=E_c(\mathbf k)-E_v(\mathbf k)$. With a constant optical matrix element, a constant slowly varying prefactor and the resonant term alone,

$$\varepsilon(\omega)=C+B\int\frac{d^3k}{(2\pi)^3}\,\frac{1}{E_{cv}(\mathbf k)-\hbar\omega-i\Gamma},\qquad B>0 .$$

Here $\Gamma>0$ is the broadening. For $\Gamma\to0$ the imaginary part of the integral term is $\pi B J(\hbar\omega)$, where

$$J(\hbar\omega)=\int\frac{d^3k}{(2\pi)^3}\,\delta\big(E_{cv}(\mathbf k)-\hbar\omega\big)$$

is the joint density of states. Spin and the number of equivalent segments are absorbed in $B$.

A critical point is a point where $\nabla E_c=\nabla E_v$. The two slopes need not vanish separately. Along principal axis $j$ the expansion of $E_{cv}$ about its critical value $E_0$ contains $\hbar^2k_j^2/2\mu_j$, with

$$\frac1{\mu_j}=\frac1{m_{c,j}}-\frac1{m_{v,j}} .$$

Both band masses carry the sign of their own band's curvature. The index $r$ of a critical point $M_r$ counts the negative $\mu_j$.

To obtain the line shapes, write the denominator as an integral over a variable $t$ with the dimension of inverse energy:

$$\frac1{E_{cv}-\hbar\omega-i\Gamma}=i\int_0^\infty dt\;e^{i(\hbar\omega+i\Gamma-E_{cv})t}.$$

Each principal direction then gives a Gaussian integral. For $\mu_j=s|\mu_j|$ with $s=\pm1$,

$$\int_{-\infty}^{\infty}\frac{dk_j}{2\pi}\,e^{-is\hbar^2k_j^2t/2|\mu_j|}=\sqrt{\frac{|\mu_j|}{2\pi\hbar^2t}}\;e^{-is\pi/4}.$$

Reversing the sign of one reduced mass therefore multiplies the result by $e^{i\pi/2}=i$. This is the phase advance of $\pi/2$ per index.

Let $\zeta=\hbar\omega-E_0+i\Gamma$. With $d$ such directions, the remaining integral is proportional to $i^{r+1}e^{-i\pi d/4}\int_0^\infty t^{-d/2}e^{i\zeta t}dt$. For $d=2$ and $d=3$ it diverges at small $t$, because the parabolas were extended to infinite $k$. One derivative with respect to $\zeta$ makes it converge, and integrating back supplies a constant. With $b>0$ the results are:

| Dimension | Line shape near $M_r$ |
|---|---|
| 3D | $C+b\,i^{r+1}\zeta^{1/2}$ |
| 2D | $C-b\,i^{r}\ln(-\zeta)$ |
| 1D | $C+b\,i^{r+1}\zeta^{-1/2}$ |

The constant $C$ may differ from row to row and may be complex.

## Where the assumption enters

The logarithm requires two Gaussian directions and a third direction that contributes no dependence on $t$. Take a segment $-K<k_l<K$ of the Λ line, centred on the minimum, and two transverse directions with equal reduced mass $\mu_t>0$:

$$E_{cv}=E_1+\frac{\hbar^2k_t^2}{2\mu_t}+\frac{\hbar^2k_l^2}{2\mu_l}.$$

Set $u=k_l/K$ and define the rise of the interband energy from the centre to either end of the segment,

$$W=\frac{\hbar^2K^2}{2\mu_l}.$$

The longitudinal factor in the $t$ integral is

$$\int_{-K}^{K}\frac{dk_l}{2\pi}\,e^{-i\hbar^2k_l^2t/2\mu_l}=\frac K\pi\int_0^1du\;e^{-iWu^2t}.$$

**The assumption is $W=0$.** It reduces this factor to the constant $K/\pi$ and leaves the two-dimensional problem.

The joint density of states shows what is lost. For $W=0$ it is a step at $E_1$ of height $J_0=K\mu_t/(2\pi^2\hbar^2)$ per segment. For $W>0$, each slice at fixed $u$ has its own step at $E_1+Wu^2$. A photon energy between $E_1$ and $E_1+W$ reaches the slices with $u<\sqrt{(\hbar\omega-E_1)/W}$, so

$$J=J_0\sqrt{\frac{\hbar\omega-E_1}{W}}\quad(0<\hbar\omega-E_1<W),\qquad J=J_0\quad(\hbar\omega-E_1>W).$$

The onset is that of a three-dimensional minimum, and the plateau is that of a two-dimensional one.

## The first correction

From here on, $\zeta=\hbar\omega-E_1+i\Gamma$. Each slice contributes a two-dimensional logarithm with its own threshold. The transverse parabolas are taken to extend far above $W$ and $|\zeta|$, so that all slices share one real constant $C$. Then, with $A=BJ_0$,

$$\varepsilon=C-A\int_0^1du\,\ln(Wu^2-\zeta).$$

Since $|\zeta|\ge\Gamma$, the condition $W<\Gamma$ lets the logarithm be expanded in powers of $W/\zeta$ at every photon energy. With $\int_0^1u^2du=1/3$ and $\int_0^1u^4du=1/5$,

$$\varepsilon=C-A\ln(-\zeta)+\frac{AW}{3\zeta}+\frac{AW^2}{10\,\zeta^2}+\dots$$

The first correction is $AW/3\zeta$. To first order it equals a displacement of the logarithm:

$$\boxed{\;\varepsilon\simeq C-A\ln\!\big(E_1+\tfrac W3-\hbar\omega-i\Gamma\big)\;}$$

**A two-dimensional line shape therefore places the critical energy at $E_1+W/3$**, the average interband energy along the segment at $k_t=0$, instead of at the minimum $E_1$.

Expanding about the displaced energy removes the first-order term. The next term is then $2AW^2/[45(\zeta-W/3)^2]$, because the variance of $u^2$ over the segment is $4/45$.

### The link to three dimensions

The derivative of the slice integral has a closed form:

$$\frac{d\varepsilon}{d\zeta}=A\int_0^1\frac{du}{Wu^2-\zeta}=\frac{A}{\sqrt W\,\sqrt{-\zeta}}\arctan\frac{\sqrt W}{\sqrt{-\zeta}} .$$

For $W\ll|\zeta|$ it becomes $-A/\zeta$, the derivative of the two-dimensional logarithm. For $W\gg|\zeta|$ the arctangent tends to $\pi/2$. Since $\sqrt{-\zeta}=-i\sqrt\zeta$ in the upper half-plane, integration gives

$$\varepsilon=\text{constant}+i\,\frac{\pi A}{\sqrt W}\,\zeta^{1/2},$$

which is the three-dimensional $M_0$ form. The ratio $W/|\zeta|$ thus governs the passage between the two line shapes.

## Size for the E₁ model

The following parameters are assumed for the model; they are not measured properties of Ge:

- half-length of the segment, $K=$ 2.5 nm⁻¹;
- longitudinal band masses, $m_{c,l}=$ 2 $m_e$ and $m_{v,l}=$ 2.5 $m_e$;
- broadening, $\Gamma=$ 60 meV.

**Step 1: the reduced mass.** The positive sign of both masses means that both bands curve upward along the line. Their curvatures partly cancel in $E_{cv}$, which gives $\mu_l=$ 10.0 $m_e$.

**Step 2: the rise.** The definition of $W$ gives 23.8 meV. The expansion parameter is $W/\Gamma=$ 0.397, which satisfies $W<\Gamma$.

**Step 3: the energy offset.** The displacement is $W/3=$ 7.94 meV. The value of $E_1$ itself is not needed.

**Step 4: the absorption at the minimum.** At $\hbar\omega=E_1$, $\zeta=i\Gamma$. The uncorrected logarithm contributes $\pi A/2$ to $\varepsilon_2$, while the first correction contributes $-AW/3\Gamma$. The fractional reduction is

$$\rho_1=\frac{2W}{3\pi\Gamma}.$$

The full slice integral gives

$$\rho=\frac2\pi\int_0^1\arctan\!\left(\frac{Wu^2}{\Gamma}\right)du .$$

For positive $x$, $x-x^3/3<\arctan x<x$. Hence $\rho_1$ exceeds $\rho$ by less than the fraction $W^2/7\Gamma^2$ of $\rho_1$. The table keeps $W$ fixed and adds two further assumed broadenings:

| $\Gamma$ (meV) | $W/\Gamma$ | First-order reduction $\rho_1$ (%) | Full reduction $\rho$ (%) |
|---|---|---|---|
| 30 | 0.794 | 16.8 | 15.6 |
| 60 | 0.397 | 8.42 | 8.24 |
| 120 | 0.198 | 4.21 | 4.19 |

Broadening reduces the fractional change in absorption, but the first-order energy offset $W/3$ does not depend on $\Gamma$.

## Reading the offset from a second derivative

Differentiating twice with respect to photon energy at fixed $\Gamma$ removes $C$:

$$\frac{d^2\varepsilon}{d(\hbar\omega)^2}=A\int_0^1\frac{du}{(\zeta-Wu^2)^2}.$$

For $W=0$ the imaginary part crosses zero at $\hbar\omega=E_1$. For $W>0$ the crossing follows from

$$\int_0^1\frac{x-Wu^2}{\big[(x-Wu^2)^2+\Gamma^2\big]^2}\,du=0,\qquad x=\hbar\omega-E_1 .$$

With the model parameters at $\Gamma=$ 60 meV, the left side is negative at $x=$ 7.54 meV and positive at $x=W/3=$ 7.94 meV. A zero lies between them. The first-order offset therefore locates this crossing to within one twentieth of its own value.

## Consequences for a fit

**The offset depends on a difference of curvatures.** If the assumed valence mass is changed to 3 $m_e$ with the other parameters fixed, $W/3$ becomes 13.2 meV. Near-cancellation of the curvatures makes $W$ small, but it also makes $W$ sensitive to either mass.

**A tolerance sets a minimum reduced mass.** For an offset no larger than $\Delta$, the condition $W/3\le\Delta$ requires

$$\mu_l\ge\frac{\hbar^2K^2}{6\Delta}.$$

For $\Delta=$ 1 meV and the assumed $K$, this is 79.4 $m_e$.

**Differences can cancel the offset.** Two spectra with equal $W$ have equal first-order offsets, so the difference between their fitted critical energies equals the difference between their $E_1$ values to that order. If $W$ changes by $\delta W$, the fitted difference gains $\delta W/3$.

**The sign of the offset carries the index.** If $\mu_l$ is negative, the point is a saddle $M_1$ and $W$ is negative. The same expansion holds for $|W|<\Gamma$, with the fitted energy below $E_1$ and an increased absorption at $E_1$. At $W=0$ the two cases have the same line shape.

To drop the flat-line assumption in a fit, replace the logarithm by the slice integral and add $W$ as a parameter. The fitted $E_1$ then denotes the critical point itself rather than the average along the segment.